# The leading electronic term in the vacancy formation free energy of metals: test program

```python
"""
Result under test: the electronic part of the vacancy formation free energy is
    F_el(T) = -(pi^2/6) (kB T)^2 [ dD(EF) - dN(EF) d'(EF)/d(EF) ] + O(T^4)
at fixed lattice spacing and for fixed, smooth densities of states. Self-consistent
screening in an extended metal leaves a larger remainder, of about third order in T.
d  : bulk density of states per atom;  EF : bulk Fermi level at T = 0
dD : density of states of N-1 atoms with a vacancy, minus (N-1) d
dN : integral of dD up to the given energy (zero at EF for a screened vacancy)
Model for the example: local Green function of a symmetric recursion chain with
hoppings b1, b2, b, b, ... ; each of g spin-orbitals behaves alike; EF = 0.
Energies in eV in the example, in units of the hopping or half-width in tests.
"""
import numpy as np
from scipy import constants
from scipy.linalg import eigh_tridiagonal, eigvalsh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit

pi = np.pi
kB = constants.k / constants.e          # eV/K
nodes, weights = np.polynomial.legendre.leggauss(800)


def gauss(lower, upper):
    half = 0.5 * (upper - lower)
    return lower + half * (nodes + 1), half * weights


def level_entropy(x):
    """Entropy in kB of one level at x = (energy - mu)/kT."""
    a = np.abs(x)
    return np.log1p(np.exp(-a)) + a * expit(-a)


# ---- Test 1: real crystal (ring) and cut chain at fixed electron number ----
def entropy_fixed_count(levels, count, kT):
    mu = brentq(lambda m: expit(-(levels - m) / kT).sum() - count,
                -2.5, 2.5, xtol=1e-14)
    return level_entropy((levels - mu) / kT).sum()


n_atoms, filling, kT_ring = 4000, 0.3, 0.01
ring = -2 * np.cos(2 * pi * np.arange(n_atoms) / n_atoms)
S_ring = entropy_fixed_count(ring, filling * n_atoms, kT_ring)


def measured_coefficient(end_shift):
    """Excess entropy of the cut chain divided by (pi^2/3) kT."""
    site = np.zeros(n_atoms - 1)
    site[0] = site[-1] = end_shift
    levels = eigvalsh_tridiagonal(site, -np.ones(n_atoms - 2))
    S_vac = entropy_fixed_count(levels, filling * (n_atoms - 1), kT_ring)
    excess = S_vac - S_ring * (n_atoms - 1) / n_atoms
    return excess / (pi**2 / 3 * kT_ring)


def ring_excess_count(e, end_shift):
    bulk_count = 1 - np.arccos(e / 2) / pi
    g_end = (e - 1j * np.sqrt(4 - e * e)) / 2
    return bulk_count - 0.5 - 2 / pi * np.angle(1 - end_shift * g_end)


def ring_excess_dos(e, end_shift, h=1e-4):
    return (ring_excess_count(e + h, end_shift)
            - ring_excess_count(e - h, end_shift)) / (2 * h)


EF_ring = -2 * np.cos(pi * filling)
dlog_d = EF_ring / (4 - EF_ring**2)     # d'/d of the ring
bare_usual = ring_excess_dos(EF_ring, 0.0)
bare_full = bare_usual - ring_excess_count(EF_ring, 0.0) * dlog_d
bare_measured = measured_coefficient(0.0)
assert abs(bare_measured / bare_full - 1) < 5e-3
assert abs(bare_measured / bare_usual - 1) > 0.3   # usual form fails unscreened

screen_shift = brentq(lambda u: ring_excess_count(EF_ring, u), -0.9, 0.0)
screened_formula = ring_excess_dos(EF_ring, screen_shift)
screened_measured = measured_coefficient(screen_shift)
assert abs(screened_measured / screened_formula - 1) < 5e-3


# ---- Test 2: with a one-site interaction, density relaxation enters as T^4 ----
# In an extended metal, heating removes distant Friedel oscillations: T^3 instead.
# Impurity with mean-field repulsion in a semi-elliptic band of half-width 1.
mu_imp, v_imp, U_imp = -0.3, 0.1, 0.4
phi_mu = np.arccos(-mu_imp)
phi_a, w_a = gauss(0.0, phi_mu)
phi_b, w_b = gauss(phi_mu, pi)
phi = np.concatenate([phi_a, phi_b])
e_imp = -np.cos(phi)
w_imp = np.concatenate([w_a, w_b]) * np.sin(phi)
G_imp = 2 * (e_imp - 1j * np.sin(phi))


def occupation(kT):
    if kT == 0:
        return np.concatenate([np.ones(len(phi_a)), np.zeros(len(phi_b))])
    return expit(-(e_imp - mu_imp) / kT)


def impurity_omega(u, kT):
    return np.sum(w_imp * occupation(kT) * np.angle(1 - u * G_imp)) / pi


def impurity_number(u, kT):
    spectral = -np.imag(G_imp / (1 - u * G_imp)) / pi
    return np.sum(w_imp * occupation(kT) * spectral)


def consistent_number(kT):
    return brentq(lambda n: n - impurity_number(v_imp + U_imp * n, kT),
                  0.0, 1.0, xtol=1e-15)


n_cold = consistent_number(0)


def relaxation_energy(kT):
    """Self-consistent minus frozen-potential thermal grand potential."""
    n_hot = consistent_number(kT)
    band = impurity_omega(v_imp + U_imp * n_hot, kT) \
        - impurity_omega(v_imp + U_imp * n_cold, kT)
    return 2 * band - U_imp * (n_hot**2 - n_cold**2)


relax_ratio = relaxation_energy(0.03) / relaxation_energy(0.015)
density_ratio = (consistent_number(0.03) - n_cold) \
    / (consistent_number(0.015) - n_cold)
assert 14 < relax_ratio < 18
assert 3.7 < density_ratio < 4.3

# ---- Test 3: removing an atom with five orbitals, determinant identity ----
rng = np.random.default_rng(1)
H = rng.normal(size=(60, 60))
H = (H + H.T) / 2
z0, dz = 0.4 + 1.5j, 1e-4


def resolvent(matrix, z):
    return np.linalg.inv(z * np.eye(len(matrix)) - matrix)


trace_change = np.trace(resolvent(H[5:, 5:], z0)) - np.trace(resolvent(H, z0))
det_plus = np.linalg.det(resolvent(H, z0 + dz)[:5, :5])
det_minus = np.linalg.det(resolvent(H, z0 - dz)[:5, :5])
assert abs(trace_change - np.log(det_plus / det_minus) / (2 * dz)) < 1e-5

# ---- Example: half-filled d band with a pseudogap ----
g = 10                                  # five orbitals, two spins
b1, b2, b = 3.0, 2.0, 2.75              # eV
T = 3000.0                              # K
E_form = 3.5                            # eV, rough
kT = kB * T


def local_green(z):
    """Local Green function and its energy derivative, retarded branch."""
    root = np.sqrt(4 * b * b - z * z + 0j)
    tail, dtail = (z - 1j * root) / (2 * b * b), (1 + 1j * z / root) / (2 * b * b)
    mid = 1 / (z - b2**2 * tail)
    dmid = -mid**2 * (1 - b2**2 * dtail)
    G = 1 / (z - b1**2 * mid)
    return G, -G**2 * (1 - b1**2 * dmid)


def excess_dos(z):
    G, dG = local_green(z)
    return -g / pi * np.imag(G + dG / G)


def closed_excess(second_hop):
    return g / (pi * b) * (b**2 / second_hop**2 - 0.5)


angle, w_angle = gauss(0.0, pi / 2)
e_up = 2 * b * np.sin(angle)
w_up = w_angle * 2 * b * np.cos(angle)
dos_both = excess_dos(e_up) + excess_dos(-e_up)


def full_free_energy(kt):
    """All orders in T; mu stays at 0 by symmetry."""
    return -kt * np.sum(w_up * dos_both * np.log1p(np.exp(-e_up / kt)))


def full_entropy(kt):
    return np.sum(w_up * dos_both * level_entropy(e_up / kt))


dD = closed_excess(b2)
d_bulk = -g / pi * np.imag(local_green(0.0)[0])
count_at_EF = np.sum(w_up * excess_dos(-e_up))
assert abs(dD - excess_dos(0.0)) < 1e-10
assert abs(count_at_EF) < 1e-5          # neutral vacancy
assert abs(np.sum(w_up * dos_both)) < 1e-5

# Explicit eigenstates of a long chain, with and without its first site
n_chain = 1500
hops = np.full(n_chain - 1, b)
hops[0], hops[1] = b1, b2
e_chain, vec_chain = eigh_tridiagonal(np.zeros(n_chain), hops)
first_weight = vec_chain[0]**2


def chain_entropy(kt, second_hop):
    cut = hops[1:].copy()
    cut[0] = second_hop
    e_cut = eigvalsh_tridiagonal(np.zeros(n_chain - 1), cut)
    return g * (level_entropy(e_cut / kt).sum()
                - level_entropy(e_chain / kt).sum()
                + np.sum(first_weight * level_entropy(e_chain / kt)))


kt_low = 0.03
chain_dD = chain_entropy(kt_low, b2) / (pi**2 / 3 * kt_low)
assert abs(chain_dD / dD - 1) < 5e-3
assert abs(chain_entropy(kT, b2) / full_entropy(kT) - 1) < 1e-5


def leading(kt):
    return -pi**2 / 6 * kt**2 * dD


assert abs(full_free_energy(0.02) / leading(0.02) - 1) < 2e-3
# Arrhenius slope from the full free energy, at low temperature
beta, step = 1 / kt_low, 1e-3 / kt_low
slope_shift = ((beta + step) * full_free_energy(1 / (beta + step))
               - (beta - step) * full_free_energy(1 / (beta - step))) / (2 * step)
assert abs(slope_shift / (-leading(kt_low)) - 1) < 1e-2

F_lead, F_full = leading(kT), full_free_energy(kT)
S_lead = pi**2 / 3 * kT * dD            # in kB

# ---- Size of some effects that the leading term leaves out ----
# Not sized here: electronic pressure acting on the relaxation volume, another T^2
# term. It shrinks F_el by about 20 % for a relaxation volume of -0.4 atomic volumes.
strain = 0.015                          # rough linear expansion at T
F_expanded = F_lead * (1 + strain)**5   # hoppings fall as distance^-5
bond_growth = 0.02                      # assumed growth of the effective bond length in b2
b2_relaxed = b2 * (1 + bond_growth)**-5
dD_relaxed = closed_excess(b2_relaxed)
assert abs(chain_entropy(kt_low, b2_relaxed)
           / (pi**2 / 3 * kt_low) / dD_relaxed - 1) < 1e-2
coupling = 0.25                         # rough electron-phonon coupling
half_width = pi * coupling * kT
dD_broad = excess_dos(1j * half_width)
offset = 0.3                            # eV, Fermi level off the symmetric point
e_off, w_off = gauss(0.0, offset)
dN_off = np.sum(w_off * excess_dos(e_off))
G_off, dG_off = local_green(offset)
dD_off = excess_dos(offset)
bracket_off = dD_off - dN_off * np.imag(dG_off) / np.imag(G_off)
bonds = np.array([[x, y, s] for x in (-1, 1) for y in (-1, 1)
                  for s in (-1, 1)]) / np.sqrt(3)
stiff = bonds.T @ bonds
stiff_cut = stiff - np.outer(bonds[0], bonds[0])
S_vib = -0.5 * len(bonds) * np.log(np.linalg.det(stiff_cut) / np.linalg.det(stiff))

print("TESTS ON MODEL CRYSTALS (energies in units of the hopping)")
print(f"ring: atoms {n_atoms}, filling per spin {filling}, kT {kT_ring}")
print(f"unscreened: excess count dN(EF) = {ring_excess_count(EF_ring, 0.0):.4f}")
print(f"unscreened: dD(EF) alone = {bare_usual:.4f}")
print(f"unscreened: full bracket = {bare_full:.4f}")
print(f"unscreened: from level entropies = {bare_measured:.4f}")
print(f"screened: end-site shift = {screen_shift:.4f}")
print(f"screened: dD(EF) = {screened_formula:.4f}")
print(f"screened: from level entropies = {screened_measured:.4f}")
print(f"doubling T: density change grows by factor {density_ratio:.3f}")
print(f"doubling T: relaxation energy grows by factor {relax_ratio:.2f}")
print("EXAMPLE: half-filled d band, rough regime of tungsten")
print(f"hoppings b1, b2, b = {b1}, {b2}, {b} eV; band width = {4*b:.1f} eV")
print(f"spin-orbitals per atom g = {g}")
print(f"temperature = {T:.0f} K; kT = {kT:.4f} eV")
print(f"formation energy at T = 0 (rough input) = {E_form} eV")
print(f"bulk density of states at EF = {d_bulk:.3f} states/eV/atom")
print(f"excess density of states dD(EF) = {dD:.3f} states/eV")
print(f"same from chain eigenstates at kT = {kt_low} eV: {chain_dD:.3f} states/eV")
print(f"leading electronic free energy = {F_lead:.4f} eV")
print(f"leading electronic entropy = {S_lead:.3f} kB")
print(f"leading electronic internal energy = {-F_lead:.4f} eV")
print(f"formation free energy with this term = {E_form + F_lead:.3f} eV")
print(f"concentration factor without volume relaxation = {np.exp(-F_lead / kT):.3f}")
print(f"exp(-E_f/kT) without the term = {np.exp(-E_form / kT):.3e}")
print(f"exp(-F_f/kT) with the term = {np.exp(-(E_form + F_lead) / kT):.3e}")
print(f"local Arrhenius slope without volume relaxation = {E_form - F_lead:.3f} eV")
for temp in (1000, 2000, 3000):
    print(f"T = {temp} K: leading {leading(kB*temp):.4f} eV, "
          f"all orders {full_free_energy(kB*temp):.4f} eV")
print("SOME NEGLECTED EFFECTS at the example temperature")
print(f"higher orders in T change F_el by {F_full - F_lead:+.4f} eV")
print(f"expansion: linear strain {100*strain:.1f} %, "
      f"F_el changes by {F_expanded - F_lead:+.4f} eV")
print(f"relaxation: assumed growth of effective bond length {100*bond_growth:.0f} %, "
      f"b2 becomes {b2_relaxed:.3f} eV")
print(f"relaxation: dD becomes {dD_relaxed:.3f} states/eV, "
      f"F_el changes by {F_lead*(dD_relaxed/dD - 1):+.4f} eV")
print(f"phonon broadening: coupling {coupling}, half-width {half_width:.3f} eV")
print(f"phonon broadening: dD becomes {dD_broad:.3f} states/eV, "
      f"F_el changes by {F_lead*(dD_broad/dD - 1):+.4f} eV")
print(f"EF moved by {offset} eV: dD = {dD_off:.3f} states/eV, dN = {dN_off:.3f}")
print(f"EF moved by {offset} eV: bracket = {bracket_off:.3f} states/eV, "
      f"F_el changes by {F_lead*(bracket_off/dD - 1):+.4f} eV")
print(f"vibrational entropy, cut-bond estimate = {S_vib:.3f} kB")
print(f"vibrational free energy, same estimate = {-kT*S_vib:.4f} eV")
print("no test failed")
```

Output:

```
TESTS ON MODEL CRYSTALS (energies in units of the hopping)
ring: atoms 4000, filling per spin 0.3, kT 0.01
unscreened: excess count dN(EF) = -0.2000
unscreened: dD(EF) alone = 0.1967
unscreened: full bracket = 0.1069
unscreened: from level entropies = 0.1069
screened: end-site shift = -0.3249
screened: dD(EF) = 0.2432
screened: from level entropies = 0.2432
doubling T: density change grows by factor 4.003
doubling T: relaxation energy grows by factor 16.02
EXAMPLE: half-filled d band, rough regime of tungsten
hoppings b1, b2, b = 3.0, 2.0, 2.75 eV; band width = 11.0 eV
spin-orbitals per atom g = 10
temperature = 3000 K; kT = 0.2585 eV
formation energy at T = 0 (rough input) = 3.5 eV
bulk density of states at EF = 0.514 states/eV/atom
excess density of states dD(EF) = 1.610 states/eV
same from chain eigenstates at kT = 0.03 eV: 1.608 states/eV
leading electronic free energy = -0.1770 eV
leading electronic entropy = 1.369 kB
leading electronic internal energy = 0.1770 eV
formation free energy with this term = 3.323 eV
concentration factor without volume relaxation = 1.983
exp(-E_f/kT) without the term = 1.319e-06
exp(-F_f/kT) with the term = 2.615e-06
local Arrhenius slope without volume relaxation = 3.677 eV
T = 1000 K: leading -0.0197 eV, all orders -0.0196 eV
T = 2000 K: leading -0.0786 eV, all orders -0.0775 eV
T = 3000 K: leading -0.1770 eV, all orders -0.1716 eV
SOME NEGLECTED EFFECTS at the example temperature
higher orders in T change F_el by +0.0053 eV
expansion: linear strain 1.5 %, F_el changes by -0.0137 eV
relaxation: assumed growth of effective bond length 2 %, b2 becomes 1.811 eV
relaxation: dD becomes 2.089 states/eV, F_el changes by -0.0527 eV
phonon broadening: coupling 0.25, half-width 0.203 eV
phonon broadening: dD becomes 1.427 states/eV, F_el changes by +0.0201 eV
EF moved by 0.3 eV: dD = 1.578 states/eV, dN = 0.480
EF moved by 0.3 eV: bracket = 1.543 states/eV, F_el changes by +0.0073 eV
vibrational entropy, cut-bond estimate = 1.880 kB
vibrational free energy, same estimate = -0.4860 eV
no test failed
```
